# Quantum bound on thermoelectric power for a bounded transmission

## Statement

Two reservoirs at temperatures $T_h>T_c$ exchange independent electrons through an elastic conductor. Its transmission $\mathcal T(E)$, summed over channels with each spin direction counted separately, obeys $0\le\mathcal T(E)\le N$ at every energy. Heat is counted as electronic heat drawn from the hot reservoir.

**Bound.** For every voltage and every such $\mathcal T(E)$ the delivered power satisfies
$$P\le P_{\max}=A_0\,\frac{\pi^2N k_B^2(T_h-T_c)^2}{h},\qquad A_0=\frac{x_*\ln(1+e^{-x_*})}{\pi^2},$$
where $x_*$ is the positive root of $\ln(1+e^{-x})=x f(x)$ and $f(x)=1/(e^x+1)$. The values are $x_*=$ 1.145 and $A_0=$ 0.0321. A step transmission reaches the bound.

**Efficiency.** For $0<P<P_{\max}$ the most efficient transmission is a boxcar, equal to $N$ between two finite energies and zero elsewhere. As $P\to0$ its width tends to zero, which is the narrow-line filter of Mahan and Sofo, and its efficiency tends to the Carnot value $\eta_C=1-T_c/T_h$.

**Conventions.** Energies are measured from the hot electrochemical potential, and the cold one lies at $u$. With $f_h=f(E/k_BT_h)$ and $f_c=f((E-u)/k_BT_c)$, the power and the heat current out of the hot reservoir are
$$P=\frac{u}{h}\int\mathcal T\,(f_h-f_c)\,dE,\qquad J=\frac1h\int E\,\mathcal T\,(f_h-f_c)\,dE .$$
The efficiency is $\eta=P/J$ for $P>0$, and the voltage has magnitude $V=|u|/e$. Integrals without limits run over all energies.

## Problem 1. The best transmission at fixed voltage

*Show that at fixed $u>0$ the power is largest for a step at $E_0=u/\eta_C$, and that $u<0$ gives nothing new.*

**Solution.** Since $f$ decreases, $f_h>f_c$ holds when
$$\frac{E}{T_h}<\frac{E-u}{T_c}\quad\Longleftrightarrow\quad E>E_0=\frac{u}{1-T_c/T_h}.$$
Electrons above $E_0$ add to the power, and electrons below it subtract. Hence
$$P\le\frac{uN}{h}\int_{E_0}^{\infty}(f_h-f_c)\,dE ,$$
with equality for $\mathcal T=N$ above $E_0$ and $\mathcal T=0$ below.

For $u<0$, replace $u\to-u$, $E\to-E$ and $\mathcal T(E)\to\mathcal T(-E)$. Because $f(-x)=1-f(x)$, the difference $f_h-f_c$ changes sign, so $P$ and $J$ keep their values. Each case with $u<0$ is therefore the mirror image of one with $u>0$. At $u=0$ the power is zero. From here on $u>0$.

## Problem 2. The best voltage and the constant $A_0$

*Evaluate the step power and maximise it over the voltage.*

**Solution.** At $E_0$ both Fermi functions have the same argument,
$$x=\frac{E_0}{k_BT_h}=\frac{E_0-u}{k_BT_c},\qquad u=k_B(T_h-T_c)\,x .$$
Write $L(x)=\ln(1+e^{-x})$. Since $L'=-f$, the hot term integrates to $k_BT_hL(x)$ and the cold term to $k_BT_cL(x)$. The step power is
$$P_{\rm step}(x)=\frac{N k_B^2(T_h-T_c)^2}{h}\,M(x),\qquad M(x)=xL(x).$$
The derivative is $M'=L-xf$. It starts at $\ln2$ for $x=0$, and
$$M''=-f\,[\,2-x(1-f)\,].$$
The product $x(1-f)$ increases from zero without limit, so $M'$ first falls and then rises. It tends to zero at large $x$, so its rising part is negative. Thus $M'$ has one zero, $x_*$, and $M$ has its maximum there:
$$M_*=M(x_*)=\pi^2A_0=0.316.$$
Together with Problem 1 this proves the bound.

## Problem 3. The least heat at fixed voltage and power

*Fix $u>0$ and a power $0<P<P_{\rm step}$. Show that a boxcar starting at $E_0$ draws the least heat.*

**Solution.** Let $\mathcal T_b=N$ for $E_0<E<E_1$ and zero elsewhere. Its power grows continuously with $E_1$ from zero to $P_{\rm step}$, so one value of $E_1$ gives the required $P$. Let $\mathcal T$ be another transmission with the same $u$ and $P$. Then $\int(\mathcal T-\mathcal T_b)(f_h-f_c)\,dE=0$, and a multiple of this integral may be subtracted from the difference in heat:
$$J-J_b=\frac1h\int(E-E_1)(\mathcal T-\mathcal T_b)(f_h-f_c)\,dE .$$

| Energy | $E-E_1$ | $\mathcal T-\mathcal T_b$ | $f_h-f_c$ |
|---|---|---|---|
| $E<E_0$ | negative | $\ge0$ | negative |
| $E_0<E<E_1$ | negative | $\le0$ | positive |
| $E>E_1$ | positive | $\ge0$ | positive |

The product is nonnegative in each row. Therefore $J\ge J_b$, and the boxcar has the highest efficiency at this voltage and power.

## Problem 4. The best boxcar at fixed power

*Let the voltage vary at fixed $0<P<P_{\max}$. Find the condition that links the two edges.*

**Solution.** Use $y=E/k_BT_h$, $r=T_c/T_h$ and $z(y)=[y-(1-r)x]/r$. The edges are $x$ and $y_1$, and $z_1=z(y_1)$. With $\delta(y)=f(y)-f(z(y))$ define
$$i=\int_x^{y_1}\delta\,dy=(1-r)L(x)-L(y_1)+rL(z_1),\qquad j=\int_x^{y_1}y\,\delta\,dy .$$
Then
$$\frac{P}{P_{\max}}=\frac{x\,i}{(1-r)M_*},\qquad J=\frac{Nk_B^2T_h^2}{h}\,j,\qquad \frac{\eta}{\eta_C}=\frac{x\,i}{j}.$$

Let $g=-f'=f(1-f)$. Changing $x$ at fixed $y$ gives $\partial_x\delta=-(1-r)g(z)/r$. The lower edge adds nothing to the derivatives, because $\delta(x)=0$. Constant power, $d(xi)=0$, fixes the shift of $y_1$, and the heat then changes as
$$\left.\frac{dj}{dx}\right|_P=(1-r)K-\frac{y_1}{x}\,i,$$
$$K=\frac1r\int_x^{y_1}(y_1-y)\,g(z)\,dy=(y_1-x)f(x)-r\,[L(x)-L(z_1)],$$
where the last form follows by partial integration. The edge condition is
$$y_1\,i=(1-r)\,x\,K .$$

*A minimum exists and obeys it.* The voltages that can supply $P$ form an interval $x_a\le x\le x_b$ around $x_*$, because $M$ rises up to $x_*$ and falls beyond it. The continuous function $j$ has a minimum there. At both ends $y_1\to\infty$, and the derivative approaches $-(1-r)(y_1/x)M'(x)$. It is negative near $x_a$ and positive near $x_b$, so the minimum lies inside, with finite $y_1$. This proves the boxcar form for every $0<P<P_{\max}$.

*A check over all voltages.* For $q>1$ let
$$G_q(x)=\int_x^{qx}(y-qx)\,\delta(y)\,dy .$$
For any transmission, put the weight $\mathcal T/N$ into integrals over all $y$ to define $i$ and $j$. The signs of Problem 3 then give $j-q\,xi\ge G_q(x)$. Suppose $G_q$ is smallest at $x_0$, and let $i_0,j_0$ belong to the boxcar from $x_0$ to $qx_0$. Any device with $xi\ge x_0i_0$ has
$$j\ge G_q(x_0)+q\,x_0i_0=j_0 .$$
The minimum need be taken over those $x$ alone whose step power reaches that of the boxcar.

## Problem 5. The limit of vanishing power

*Show that the optimal boxcar narrows to zero width as $p=P/P_{\max}\to0$, and find its efficiency to leading order.*

**Solution.** Put $y=x+w$ and $\Delta=y_1-x$. Then $\delta=f(x+w)-f(x+w/r)$. For $x,t\ge0$ the relation $-g'/g=\tanh(x/2)\le1$ gives $g(x)e^{-t}\le g(x+t)\le g(x)$. Hence, uniformly in $x$,
$$\delta=g(x)\,\frac{1-r}{r}\,w\,[1+O(w)] .$$
For a narrow box,
$$i\simeq g(x)\,\frac{1-r}{2r}\,\Delta^2,\qquad \langle w\rangle=\frac{j}{i}-x\simeq\frac{2\Delta}{3}.$$

Define the deficit $d=1-\eta/\eta_C$, so that $d/(1-d)=\langle w\rangle/x$. At a fixed $x$, a narrow box has $p\propto\Delta^2$ and $d\propto\Delta$ to leading order. The optimum does at least as well, so its deficit is at most of order $\sqrt p$.

*The width vanishes.* For the optimum, $\langle w\rangle$ is then at most of order $x\sqrt p$. The bound $pM_*\le xL(x)\le xe^{-x}$ makes $x\sqrt p$ tend to zero: for $x\le p^{-1/4}$ it is at most $p^{1/4}$, and for larger $x$ it is at most $x^{3/2}e^{-x/2}/\sqrt{M_*}$. So $\langle w\rangle\to0$. Furthermore,
$$\delta=e^{-x}\,\frac{e^{-w}-e^{-w/r}}{(1+e^{-x-w})(1+e^{-x-w/r})},$$
and the denominator lies between 1 and 4. Therefore $\langle w\rangle$ is at least one quarter of the mean of $w$ on $(0,\Delta)$ with weight $e^{-w}-e^{-w/r}$. That mean does not depend on $x$, increases with $\Delta$ and vanishes as $\Delta\to0$. Hence $\Delta\to0$.

*The efficiency.* Eliminating $\Delta$ with $pM_*\simeq x\,g\,\Delta^2/(2r)$ gives
$$d\simeq\frac23\sqrt{\frac{2M_*\,r\,p}{x^3g(x)}} .$$
The deficit is least where $x^3g(x)$ is largest, at $x\tanh(x/2)=3$. The left side increases with $x$, so there is one positive root, $x_0=$ 3.24. The result is
$$\eta\simeq\eta_C\left[1-B\sqrt{\frac{T_c}{T_h}\,\frac{P}{P_{\max}}}\,\right],\qquad B=0.477.$$

## Problem 6. A metallic carbon nanotube with four channels

*A model metallic nanotube has two conducting bands with two spin directions each, so $N=4$, and $\mathcal T(E)\le4$ is assumed at every energy. Its contacts are at 400 K and 300 K. Find the largest power, the operating point that gives it, and the best filters at lower power.*

**Solution.** *Without a filter.* If $\mathcal T=4$ at all energies, then $\int(f_h-f_c)\,dE=-u$ and
$$P=-\frac{4u^2}{h}\le0 .$$
The open model tube delivers no power, so an energy filter is needed.

*Largest power.* The bound gives
$$P_{\max}=\frac{4\pi^2A_0k_B^2(T_h-T_c)^2}{h}=3.64\ \text{nW}.$$
The filter is a step at $E_0=x_*k_BT_h$, which is 39.5 meV above the hot electrochemical potential. The voltage is $V=k_B(T_h-T_c)x_*/e=$ 9.86 mV, and the current is $P_{\max}/V=$ 369 nA. The matching load resistance,
$$R_{\rm load}=\frac{h}{4e^2}\,\frac{x_*}{L(x_*)}=2.67 × 10⁴\ \Omega,$$
does not depend on the temperatures. The efficiency at this point is 0.379 of the Carnot value.

*Lower power.* Solving the edge condition of Problem 4 at three chosen lower edges gives the boxcars below, where $x=E_0/k_BT_h$.

| $x$ | Width $E_1-E_0$ (meV) | $P$ (nW) | $P/P_{\max}$ | $\eta/\eta_C$ |
|---|---|---|---|---|
| 1.5 | 250 | 3.47 | 0.952 | 0.452 |
| 2.0 | 110 | 2.54 | 0.699 | 0.582 |
| 2.5 | 53.1 | 1.17 | 0.321 | 0.742 |

For each row, with $q=y_1/x$, the minimum of $G_q$ over 0.1 $\le x\le$ 8 lies at the $x$ of that row. Outside this range the step power is below the power of every row. By the check in Problem 4, each boxcar therefore draws the least heat of all transmissions with $0\le\mathcal T\le4$ that deliver at least its power between these contacts. Down the table the filter narrows, the power falls and the efficiency rises.